# Floor-averaged ion flux in a trench with specular, partly absorbing walls, part 2

How much of a tilted parallel ion beam reaches the floor of a trench when its walls reflect? The trench has vertical plane walls at $x=0$ and $x=w$, depth $h$ and aspect ratio $A=h/w$. The beam has speed $v$, polar angle $\theta$ from the vertical and azimuth $\varphi$ from the $x$ axis, and enters uniformly across the opening. Fluxes are relative to $\Gamma_0$, the flux on a flat horizontal surface. Each specular wall collision retains a fraction $R$ of the energetic particles, including neutralised ions, and the floor absorbs all arrivals.

The sideways path in trench widths, equal to the mean number of collisions, is

$$s=A\tan\theta|\cos\varphi|=n+f,\qquad n=\lfloor s\rfloor .$$

The angle $g$ between path and wall obeys $\sin g=\sin\theta\,|\cos\varphi|$.

Reflections are unfolded into a straight path with coordinate $X$ through mirror cells $m=0,1,2,\dots$, each of width $w$. The real position is

$$x=\begin{cases}X-mw, & m\ \text{even},\\ (m+1)w-X, & m\ \text{odd}.\end{cases}$$

An ion entering at relative position $u$, uniform between 0 and 1 and measured along its sideways motion, lands at $X/w=u+s$ after $\lfloor u+s\rfloor$ collisions. A fraction $1-f$ of the paths has $n$ collisions and a fraction $f$ has $n+1$, so the floor average is

$$\frac{\Gamma_{\rm floor}}{\Gamma_0}=T(s,R)=R^n[1-(1-R)f].$$

Between integers its slope in $s$ is $-(1-R)R^n$.

The example has $w=100$ nm, $h=4000$ nm, $\theta=2.5^\circ$, $\varphi=0$ and $R=0.80$, which give $s=1.7464$, $n=1$, $f=0.7464$ and $T=0.6806$.

The exponential shortcut $R^s=e^{-\lambda s}$, with $\lambda=-\ln R$, never exceeds $T$ for $0<R<1$. Their ratio is

$$\rho(f)=\frac{T}{R^s}=[1-(1-R)f]\,R^{-f}.$$

We now take the limits of this ratio for weak and strong loss.

**Limits.** For weak loss set $\varepsilon=1-R\ll1$. Then $\lambda=\varepsilon+\varepsilon^2/2+\dots$ and $\ln(1-\varepsilon f)=-\varepsilon f-\varepsilon^2f^2/2-\dots$, so

$$\ln\rho=\tfrac12\varepsilon^2f(1-f)+O(\varepsilon^3).$$

To leading order the excess is at most $\varepsilon^2/8$, and the exponential serves well. For $R\to0$ at fixed $f$ between 0 and 1, $\rho$ behaves as $(1-f)R^{-f}$ and grows without bound. The exponential then fails altogether, because the flux is carried by the ions with the fewest collisions.

### Sensitivity to the retained fraction

Since $T$ is a sum of terms $p_NR^N$, where $p_N$ is the fraction of paths with $N$ collisions,

$$\frac{\partial\ln T}{\partial\ln R}=\frac{\sum_N N\,p_NR^N}{\sum_N p_NR^N}=n+\frac{fR}{1-(1-R)f}.$$

This is the mean number of collisions among the ions that arrive. In the example it is $1+0.7464\times0.80/0.8507=1.70$, slightly below $s$ because ions with two collisions are more likely to be lost. A small relative error in $R$ therefore causes a relative error 1.7 times as large in the flux. At fixed geometry, $R=0.7$ gives $T=0.543$ and $R=0.9$ gives $T=0.833$, about 20% below and 22% above the value for $R=0.8$.

If ions lose energy at the walls but keep the specular direction, the collision numbers do not change. Retention may then differ from one collision to the next. With $R_k$ for the $k$th collision, the two groups of ions give

$$\frac{\Gamma_{\rm floor}}{\Gamma_0}=R_1R_2\cdots R_n\,[1-(1-R_{n+1})f],$$

where the product is 1 for $n=0$. For equal $R_k$ this is $T$ again.

### Where on the floor the ions land

The average hides a strong variation across the floor. The unfolded landing points $u+s$ fill the interval from $s$ to $s+1$ uniformly. Let $r$ be the distance from the start of a cell, in units of $w$. The ions then occupy two pieces:

- in cell $n$, $f<r<1$ with weight $R^n$;
- in cell $n+1$, $0<r<f$ with weight $R^{n+1}$.

Folding preserves lengths, so each piece has the local flux $\Gamma_0$ times its weight. Take a beam moving towards $+x$ and let $n$ be even. Cell $n$ folds back with $x/w=r$, and cell $n+1$, being odd, with $x/w=1-r$. The first piece covers $x/w>f$ and the second covers $x/w>1-f$. If $n$ is odd, the two folding rules are exchanged, and the same statements hold for $1-x/w$. Define

$$q=\begin{cases}x/w,& n\ \text{even},\\1-x/w,&n\ \text{odd}.\end{cases}$$

The local flux is

$$\frac{\Gamma(x)}{\Gamma_0}=R^n\,[q>f]+R^{n+1}\,[q>1-f],$$

where a bracket is 1 if its condition is true and 0 otherwise. The first bracket has the average $1-f$ and the second the average $f$, so the average over the floor is $T$.

For non-integer $s$ there is a dark strip at $q<\min(f,1-f)$. At the opposite wall a strip of the same width receives both pieces. In the example $n=1$, so $q=1-x/w$. The flux relative to $\Gamma_0$ is

- $0.80+0.64=1.44$ for $x$ from 0 to 25.4 nm;
- $0.64$ from 25.4 to 74.6 nm;
- zero from 74.6 to 100 nm.

Weighted by width, this gives $0.2536\times1.44+0.4928\times0.64=0.6806$. A local flux above $\Gamma_0$ does not violate conservation, since the reflected beam overlaps another part of the beam there.

**Limit.** At integer $s$ we have $f=0$. The first piece covers the whole floor, the second has no width, and the flux is uniform.

### Several directions at once

In this model the ions do not influence each other, so the fluxes of several beams add. Two equal beams at $+\theta$ and $-\theta$ have mirrored profiles and the same average. With each carrying half of $\Gamma_0$, the example has 0.72 in both outer strips and 0.64 in the middle. The dark strip is gone, and the average remains 0.6806.

Fixed incidence angle may also mean a cone: one polar angle with all azimuths equally represented. Let $S=A\tan\theta$. By symmetry a quarter turn suffices:

$$T_{\rm cone}=\frac2\pi\int_0^{\pi/2}T(S\cos\varphi,R)\,d\varphi .$$

For $S\le1$ every direction lies in the first linear interval, and since the integral of $\cos\varphi$ is 1,

$$T_{\rm cone}=1-\frac{2}{\pi}(1-R)S .$$

For larger $S$ one may not simply insert the mean collision number $2S/\pi$. The slopes $-(1-R)R^n$ become less steep as $n$ grows, so $T$ is convex in $s$, and the average of $T$ is at least $T$ of the average. For $S=1.7464$ and $R=0.80$ in all directions, the cone gives 0.790, while the formula at the mean $s=1.112$ gives 0.782.

Both values lie above the 0.681 of the single beam, because every direction on the cone that is not straight across the trench has a smaller $s$. The comparison holds $R$ fixed, although the grazing angle on the cone varies between 0 and 2.5°.

### Effects left out, sized for the example

**Spread of angles.** A transverse ion temperature of 0.1 eV at an energy of 1000 eV gives an rms angle of $\sqrt{0.1/2000}$ rad, or 0.405°. Averaging over a Gaussian of this width changes $T$ from 0.6806 to 0.6815. The rms spread in $s$ is 0.28. Between $s=1$ and $s=2$ the function $T$ is linear, so deviations to either side cancel there. Nearly a fifth of the ions lie beyond $s=2$, but the slope there is smaller only by the factor $R=0.80$, so the change remains small. The local profile is less robust. Over 4000 nm the same spread displaces the landing points by about 28 nm rms, which exceeds the 25 nm width of the dark strip. The sharp strips belong to the ideal parallel beam.

**Unequal wall charging.** Suppose the walls differ by a potential $\Delta V$, with a uniform field $\Delta V/w$ between them. An ion of charge $e$ and mass $m$ has the sideways acceleration $a=e\Delta V/(mw)$. With its energy written as $eU=mv^2/2$ and its transit time as $t=h/(v\cos\theta)$, the largest change of the unfolded path, in trench widths, is

$$\delta s=\frac{at^2}{2w}=\frac{e\Delta V}{2mw^2}\,\frac{h^2}{v^2\cos^2\theta}=\frac{A^2\Delta V}{4U\cos^2\theta}.$$

In the unfolded picture the acceleration may change sign at a wall, or vanish if the ion is neutralised, but it never exceeds $a$. This makes $\delta s$ a bound. The sideways motion must also not turn back, which is ensured here because its energy, $eU\sin^2\theta=1.90$ eV, exceeds $e\Delta V$. More sideways path cannot mean fewer collisions, so the flux ratio lies between $T(s+\delta s,R)$ and $T(s-\delta s,R)$.

For $\Delta V=0.5$ V, $\delta s=0.20$ and the bounds are 0.649 and 0.713. Tracing 4000 curved paths gave 0.657 for a force along the tilt and 0.700 for a force against it, with neutralisation at the first collision. If the charge is kept, a force along the initial tilt opposes the sideways motion after the first reflection. The effect is then weaker, and the traced ratio is 0.668.

The value of 0.5 V is only an illustration. Insulating walls can charge to much larger potentials, and once $e\Delta V$ exceeds 1.90 eV some ions may turn back, so the bound is no longer assured. A positively charged floor is also left out here. By slowing ions that are still charged it lengthens their sideways path, but its field can also push them sideways, and particles already neutralised at a wall do not feel it.

**Taper.** Let each wall lean inwards by 0.1°. The floor shrinks to 86.0 nm and the mean number of collisions rises to 2.05. The fraction of ions that reaches the floor falls to 0.635, but they land on a smaller area. The flux per unit floor area is $0.6348\times100/86.04=0.738$, which is 8% above the vertical-wall result. Each reflection increases the tilt of the path from the vertical by twice the taper angle. The grazing angles are therefore 2.6°, 2.8° and 3.0° at successive collisions, and a constant $R$ becomes an approximation.

**Rough walls.** Suppose the local slope at each collision is drawn from a Gaussian of 0.5° rms in the plane of incidence, regardless of the beam direction. A simulation of 20,000 paths then gave 0.684, with a sampling error of about 0.001; with 400,000 paths the value settles at 0.683. On a real rough wall, however, a grazing beam strikes the slopes that face it more often than those that face away. For an rms slope $\sigma$ much smaller than $g$, this shifts the mean slope struck by about $\sigma^2/g$, here 0.1°, so each reflection tilts the path by a further 0.2° on average. That lowers the flux and outweighs the small rise found here: when each slope $\alpha$ is weighted by $g+\alpha$, the rate at which the beam strikes it, the ratio falls to about 0.666, 2% below the smooth-wall value. Diffuse scattering and a dependence of $R$ on the local slope are also left out.

**Gas and image force.** At 20 mTorr and 400 K, a rough collision cross-section of $10^{-14}$ cm² gives a mean free path of 2.1 mm. The probability of a collision inside the trench is 0.2%. This says nothing about the sheath that forms the beam. For argon ions at 1000 V and 1 mA/cm², the Child law gives a sheath about 5 mm thick, so with this cross-section only about one ion in ten crosses it without a collision, and about half do so for $3\times10^{-15}$ cm². Many particles then enter with less than 1000 eV and with a wider spread of angles than the 0.405° used above, and slower ions are deflected more by charged walls, since $\delta s\propto1/U$. The single 1000 eV beam describes only the ions that cross the sheath without colliding. The image attraction to one metal wall is 0.007 eV at mid-trench, small compared with the sideways energy of 1.90 eV. It grows as the inverse distance, however, and becomes comparable within a few tenths of a nanometre of the wall. There it belongs to the collision process that $R$ and the specular rule summarise.

### Beside a real etching process

The example resembles high-aspect-ratio plasma etching near a wafer edge, where a bent sheath tilts the incoming ions. The width, depth, energy, pressure and current density are rough values for such a process, and energies of several keV are also used for deep features. The tilt of 2.5° is severe: it displaces a straight path by 175 nm over the depth, more than the width of the trench. An etched feature would tend to follow the ions, so its walls would not stay vertical as assumed here.

The value $R=0.80$ is an assumption, not a measurement, and among the changes tried for the single tilted beam it moves the result most: by about 20% for a change of 0.1. The 0.1° taper comes next, with 8%. The meaning of the flux matters even more. If every ion is neutralised at its first wall collision, the charged flux corresponds to $R=0$. For an ideal parallel beam with $s>1$ it is then zero at the floor, although the energetic particle flux is still 68% of $\Gamma_0$. Nor is $T$ an etch rate, which also depends on the energy left after the collisions and on the surface chemistry.

The derivation needs two parallel plane walls, a uniformly filled opening and specular reflection. In a round hole the direction of the wall normal changes from point to point, so the row of mirror cells used here does not apply. Where diffuse scattering dominates, the path after a collision no longer follows from the path before it, and the count $\lfloor u+s\rfloor$ loses its basis. The main values used in these notes are listed in the numerical output below.

## Values computed for the example and the checks

```
Trench width 100 nm, depth 4000 nm, aspect ratio 40
Incidence angle 2.5 deg, retained fraction R = 0.80
Ion energy 1000 eV, current density 1.0 mA/cm2
Mean wall collisions s = 1.7464; n = 1, f = 0.7464
Share with n collisions 0.2536, with n+1 collisions 0.7464
Floor-averaged flux / flat flux, formula: 0.6806
Floor-averaged flux / flat flux, ray tracing: 0.6806
Flat-surface ion flux: 6.242e+15 cm^-2 s^-1
Floor-averaged ion flux: 4.248e+15 cm^-2 s^-1
Exponential R**s: 0.6773; formula / exponential: 1.00489
Largest formula/exponential at R=0.8: 1.0062 at f = 0.5186
Largest formula/exponential at R=0.3: 1.1944 at f = 0.5980
Local flux / flat flux, x = 0.00 to 25.36 nm: 1.4400
Local flux / flat flux, x = 25.36 to 74.64 nm: 0.6400
Local flux / flat flux, x = 74.64 to 100.00 nm: 0.0000
Pure shadowing (R = 0) at this s: 0.0000
Grazing angle at every wall hit: 2.500 deg
Uniform-azimuth cone: flux ratio 0.7896, mean s 1.1118
Formula evaluated at the cone's mean s: 0.7821
Neglected effects, as floor-averaged flux / flat flux:
  R = 0.7 instead: 0.5432
  R = 0.9 instead: 0.8328
  transverse ion temperature 0.1 eV (rms 0.405 deg): 0.6815
  lateral ion energy 1.903 eV, wall voltage difference 0.5 V
  largest shift of s 0.2004; flux bounds 0.6485 to 0.7126
  force along tilt, neutralised at first hit: 0.6570
  force against tilt, neutralised at first hit: 0.7000
  force along tilt, charge kept: 0.6680
  taper 0.1 deg per wall: floor width 86.04 nm, mean hits 2.0520
  taper: fraction reaching floor 0.6348, flux per floor area 0.7378
  taper: largest grazing angle 3.000 deg
  wall roughness, rms slope 0.5 deg: 0.684 (sampling error below 0.0007)
Gas: 20 mTorr, 400 K, cross section 1e-14 cm2
Gas mean free path 2.07 mm; collision probability in trench 1.93e-03
Image attraction to one metal wall at mid-trench: 0.0072 eV
```
